# How a Thermometer Offset Changes a Measured Trap Energy

## Problem

A MOS capacitor on n-type silicon contains one discrete electron trap in the silicon just below the oxide. A voltage pulse fills the trap. The silicon is then depleted, and the capacitance relaxes as the trapped electrons escape to the conduction band. The escape rate is measured at several temperatures, and the trap energy is taken from an Arrhenius plot.

The thermometer reads 2 K too high at every temperature. The measurements lie near 200 K and the true trap energy is $E=0.40$ eV.

(a) By what percentage is the trap energy wrong, and in which direction?

(b) Does the answer change if the thermometer is 2 K high at 200 K but its error varies with temperature?

(c) What happens to the capture cross-section, and to an emission rate predicted for 300 K?

Take a capture cross-section $\sigma=10^{-15}$ cm² that does not depend on temperature. Assume few traps compared with dopants, so that the transients are exponential, and no recapture of emitted electrons.

## Solution

### The emission law

Let $f$ be the probability that the trap is filled, $n$ the electron density and $v$ the thermal velocity. In equilibrium, emission balances capture:

$$e f=\sigma v n(1-f).$$

For a non-degenerate semiconductor $n=N_c\,e^{-(E_c-E_F)/kT}$, where $N_c$ is the effective density of states of the band. For a trap level $E_t$ with its degeneracy factor set to one, $(1-f)/f=e^{(E_t-E_F)/kT}$. The Fermi energy $E_F$ cancels in the product:

$$e=\sigma v N_c\,e^{-(E_c-E_t)/kT}.$$

Since $v\propto T^{1/2}$ and $N_c\propto T^{3/2}$, we can write $vN_c=\gamma T^2$ with constant $\gamma$, so

$$e(T)=\sigma\gamma T^2e^{-E/kT}. \tag{1}$$

If the level depth varies as $E_c-E_t=E-TS$, the term $TS$ gives a constant factor $e^{S/k}$, which is absorbed in $\sigma$. The slope therefore measures the enthalpy $E$, which is the meaning of "trap energy" here. It is not the level depth at the measuring temperature: for a level that follows 35 to 100 percent of the temperature variation of the silicon gap, the enthalpy exceeds the depth at 200 K by 14 to 40 meV.

### What the instrument gets right

The instrument samples the transient at times $t_1$ and $t_2$ after the pulse and records the difference $e^{-et_1}-e^{-et_2}$ while the temperature is swept. For constant transient amplitude the difference is largest where its derivative with respect to $e$ vanishes:

$$-t_1e^{-et_1}+t_2e^{-et_2}=0
\quad\Rightarrow\quad e=\frac{\ln(t_2/t_1)}{t_2-t_1}.$$

The rate at the peak is fixed by the timing and is correct. The temperature assigned to it is wrong.

### (a) The slope with a constant offset

Let $T$ be the true temperature and $R=T+\delta$ the reading. The experimenter plots $\ln(e/R^2)$ against $1/R$ and reports

$$E_{\rm app}=-k\frac{d\ln(e/R^2)}{d(1/R)}.$$

Because $d(1/R)=-dR/R^2$, this becomes

$$E_{\rm app}=kR^2\frac{d}{dR}\left(\ln e-2\ln R\right)
=kR^2\frac{d\ln e}{dR}-2kR. \tag{2}$$

From (1), $d\ln e/dT=2/T+E/(kT^2)$, and for constant $\delta$ we have $dR=dT$. Hence

$$E_{\rm app}=E\frac{R^2}{T^2}+2kR\left(\frac RT-1\right)
=E\left(1+\frac{\delta}{T}\right)^2+2k\delta\left(1+\frac{\delta}{T}\right). \tag{3}$$

To first order in $\delta/T$, the error relative to the true energy is

$$\frac{E_{\rm app}-E}{E}\approx\frac{2\delta}{T}\left(1+\frac{kT}{E}\right). \tag{4}$$

The factor of two comes from the inverse-temperature axis. The distance between two nearby points on it is $dT/T^2$, but the experimenter uses $dT/R^2$. A high reading shortens this distance by the factor $T^2/R^2$ and so steepens the line. The small term $kT/E$ comes from dividing the rate by $R^2$ instead of $T^2$.

At $T=200$ K, $kT=17.23$ meV, so $k\delta=0.172$ meV. Equation (3) gives

$$E_{\rm app}=0.40\times1.01^2+2\times0.000172\times1.01=0.4084\ \text{eV}.$$

The energy is about 2.1 percent too high, or 8.4 meV.

The same result follows from simulated peaks. With $t_2=2t_1$, the window $t_1=160$ ms selects a rate of 4.332 s⁻¹ and peaks at 187.547 K. The window $t_1=5$ ms selects 138.629 s⁻¹ and peaks at 215.294 K. The rates differ by a factor of 32. With $k=8.617\times10^{-5}$ eV/K, the true temperatures give

$$E=k\,\frac{\ln32-2\ln(215.294/187.547)}{1/187.547-1/215.294}
=k\,\frac{3.1898}{6.872\times10^{-4}\ \text{K}^{-1}}=0.400\ \text{eV}.$$

Adding 2 K to both temperatures changes this to

$$E_{\rm app}=k\,\frac{3.1925}{6.737\times10^{-4}\ \text{K}^{-1}}=0.408\ \text{eV}.$$

The numerator hardly moves, while the denominator shrinks by 2 percent. A straight-line fit to six such peaks also gives 0.4084 eV.

The error grows as the peaks move to lower temperature. For a shallower trap with peaks near 100 K, the same offset gives a leading error $2\delta/T$ of 4 percent.

### (b) An offset that varies with temperature

Let the reading be $R=aT+b$. Now $dT/dR=1/a$, and (2) gives

$$E_{\rm app}=\frac{kR^2}{a}\left(\frac2T+\frac{E}{kT^2}\right)-2kR
=\frac{ER^2}{aT^2}+2kR\left(\frac{R}{aT}-1\right).$$

Since $R/(aT)-1=b/(aT)$,

$$E_{\rm app}=\frac{ER^2}{aT^2}+\frac{2kRb}{aT}. \tag{5}$$

With $a=1$ and $b=\delta$ this returns (3). For a pure scale error, $b=0$ and $R=aT$, so $E_{\rm app}=aE$: a thermometer reading 1 percent high raises the energy by 1 percent.

To see the competition, write $a=1+g$, where $g$ is the change of offset per kelvin, and let $\delta=R-T$ be the local offset. Equation (5) then has the leading factor $(1+\delta/T)^2/(1+g)$. To first order in $\delta/T$ and $g$, and without the small terms in $kT/E$, the relative error is

$$\frac{2\delta}{T}-g. \tag{6}$$

The table gives the results of fits to the six simulated peaks. The trap and the rate windows are the same in every row.

| Reading $R$ | Offset at 200 K | Fitted energy (eV) | Error in $E$ |
|---|---:|---:|---:|
| $T+2$ K | +2 K | 0.4084 | +2.1% |
| $T-2$ K | −2 K | 0.3917 | −2.1% |
| $1.01\,T$ | +2 K | 0.4040 | +1.0% |
| $0.99\,T+4$ K | +2 K | 0.4128 | +3.2% |

Three of these thermometers agree at 200 K, yet their energy errors range from 1 to 3 percent. The drift responsible is small: 0.01 K per kelvin changes the offset by only 0.28 K across the 27.7 K between the outer peaks. A calibration at one temperature therefore does not fix the energy error. The 2 percent estimate requires $|g|\ll2|\delta|/T$.

It also requires that the energy comes from a slope. Suppose instead that $\sigma$ is known and one peak is used. The experimenter equates the true rate to the emission law at the wrong temperature:

$$\sigma\gamma T^2e^{-E/kT}=\sigma\gamma R^2e^{-E_1/kR}
\quad\Rightarrow\quad E_1=E\frac RT+2kR\ln\frac RT.$$

At 200 K this gives 0.4043 eV, an error of 1.1 percent. This case matters for Si/SiO₂ interface states, which form a continuum in energy. If a temperature is converted to a level depth with an assumed $\sigma$, a 2 K offset costs about 1 percent near 200 K and about 2 percent near 100 K. The assumed $\sigma$ usually matters more: a factor of 10 in it shifts the depth by $kT\ln10$, about 10 percent.

### (c) Cross-section and predicted rate

The cross-section comes from the intercept of the line at $1/R=0$. Extending the tangent from the measured point adds $E_{\rm app}/(kR)$ to the ordinate:

$$\ln(\sigma_{\rm app}\gamma)=\ln(\sigma\gamma)+2\ln\frac TR-\frac{E}{kT}+\frac{E_{\rm app}}{kR}.$$

From (3), $E_{\rm app}/(kR)=ER/(kT^2)+2\delta/T$. With $x=\delta/T$, so that $R/T=1+x$,

$$\ln\frac{\sigma_{\rm app}}{\sigma}=\frac{xE}{kT}+2x-2\ln(1+x). \tag{7}$$

The last two terms nearly cancel. The first is about $0.01\times23.2=0.23$, because $E$ is 23 times $kT$. The fit gives $\sigma_{\rm app}=1.26\times10^{-15}$ cm², which is 26 percent too high.

At 300 K, $kT=25.85$ meV. The larger cross-section raises the logarithm of the predicted rate by 0.231, and the larger energy lowers it by $8.37/25.85=0.324$. The sum is −0.093, so the prediction is 0.91 times the true rate at a true temperature of 300 K. The ratio depends on temperature: it is 0.78 at 200 K and passes 1 near 420 K. If the fit is instead evaluated at 302 K, the reading of the same thermometer, the ratio is 1.025. The two errors partly cancel, and the fitted pair should be used together: combining the faulty energy with the true $\sigma$ would give $e^{-0.324}=0.72$ times the true rate.

## How the estimate compares with a real capacitor

The example assumes a doping $N=10^{15}$ cm⁻³ and a band bending $\psi=1$ V, a plausible lightly doped test capacitor. The silicon masses used for $\gamma$ are rough typical values; as constants they affect $\sigma$ but not the slope. Their temperature dependence does enter: an $N_c$ rising as $T^{1.58}$ instead of $T^{3/2}$, as in a common fit for silicon, adds about 1.4 meV. The ratio $N/N_c=6.5\times10^{-5}$ at 200 K justifies non-degenerate statistics. A bending of 1 V lies beyond the onset of strong inversion, about 0.82 V at 200 K, so the fields quoted here hold only in deep depletion, before holes collect at the interface. Near 200 K bulk thermal generation needs hours or more to supply these holes. Near 300 K, for generation lifetimes of 1 µs to 1 ms and oxides of 20 to 100 nm, the bending falls by 0.05 V within about 0.06 s to 4 min. This is long compared with the 8 µs emission time of the trap at 300 K, but at the short end it is comparable with the longest windows used here. Surface generation and light shorten these times. In deep depletion the oxide field is 0.05 MV/cm, far below a rough breakdown field of 10 MV/cm.

The assumptions most open to doubt are that the field leaves the trap depth unchanged and that $\sigma$ is constant. The largest silicon field is $F=\sqrt{2qN\psi/\varepsilon}=0.018$ MV/cm, where $\varepsilon$ is the permittivity of silicon. If emission leaves the centre positively charged, the escaping electron has potential energy $-q^2/(4\pi\varepsilon r)-qFr$. Its maximum lies at $r^2=q/(4\pi\varepsilon F)$ and is lower than the field-free band edge by

$$2qFr=\sqrt{q^3F/(\pi\varepsilon)}=29\ \text{meV}.$$

This is the value at the largest field and along the field direction; averaging the emission over all directions reduces the shift of the fitted energy to about 17 meV. Both numbers hold for a centre well below the interface, since the barrier top lies at $r\approx8$ nm. Within 3 nm of the oxide, image charges raise the lowering to 32–34 meV, and with the backward directions blocked the fitted energy shifts by roughly 22 to 28 meV. A centre left neutral has no such Coulomb barrier. In the other direction, a capture barrier of 30 meV, taken as a trial value, makes $\sigma\propto e^{-(30\ \text{meV})/kT}$ and adds 30 meV to the slope. Either effect moves the energy more than the thermometer does. The relative inflation caused by the offset nevertheless stays near 2 percent: 2.2 percent with the lowered barrier and 2.0 percent with the capture barrier, each relative to the slope without offset.

Two errors of peak reading are smaller. Independent random errors of 0.1 K per peak scatter the fitted energy by 1.9 meV. A transient amplitude that grows by 0.1 percent per kelvin moves the peaks up by 0.07 K on average, yet it lowers the energy by 0.3 meV. Equation (6) explains the sign. Near its maximum, the logarithm of the signal has a curvature in $T$ proportional to $(d\ln e/dT)^2$, roughly $T^{-4}$. The peak shift $s$ therefore grows roughly as $T^4$, so $g\approx4s/T$, and the relative error is $2s/T-4s/T=-2s/T$, or about −0.07 percent.

The numerical output below lists all six peaks and the main fitted values.

## Computed values

```
Trap energy E: 0.400 eV
Cross-section sigma: 1.00e-15 cm2
Masses (DOS, velocity, light): 1.08, 0.28, 0.19 m_e
gamma: 6.907e+21 cm^-2 s^-1 K^-2
kT at 200 K: 17.235 meV
Emission rate at 200 K: 23.00 1/s
t1 (ms), t2 (ms), rate (1/s), true peak (K), reading (K):
  5, 10, 138.629, 215.294, 217.294
  10, 20, 69.315, 209.134, 211.134
  20, 40, 34.657, 203.303, 205.303
  40, 80, 17.329, 197.776, 199.776
  80, 160, 8.664, 192.531, 194.531
  160, 320, 4.332, 187.547, 189.547
Fit without offset: 0.40000 eV
Mid true temperature of +2 K fit: 200.490 K
Thermometer, fitted E (eV), formula E (eV), error (%):
  constant +2 K: 0.40837, 0.40837, +2.092
  constant -2 K: 0.39172, 0.39172, -2.071
  scale 1.01 (+2 K at 200 K): 0.40400, 0.40400, +1.000
  0.99 T + 4 K (+2 K at 200 K): 0.41283, 0.41282, +3.207
Energy error for +2 K: 8.37 meV
Formula at exactly 200 K: 0.40839 eV, +2.097 %
Simple estimate 2 delta/T: 2.000 %
First order with kT/E term: 2.086 %
One peak, known sigma: 0.40435 eV, +1.087 %
Apparent sigma: 1.259e-15 cm2
sigma ratio, fit and formula: 1.2593, 1.2599
Rate at 300 K, true: 1.185e+05 1/s
Rate at 300 K, from faulty fit: 1.080e+05 1/s
Ratio of these rates: 0.9111
Doping: 1.0e+15 cm^-3; band bending: 1.0 V
Largest silicon field: 0.0176 MV/cm
Oxide field: 0.0528 MV/cm
Poole-Frenkel lowering: 29.42 meV
Inflation with that lowering: 2.246 %
Trial capture barrier: 30.0 meV
Inflation with that barrier: 1.956 %
Tunnelling gain in ln(rate) at 200 K: 0.01010
Tunnelling shift of slope energy: -0.522 meV
Amplitude drift: 0.10 %/K
Mean peak shift from drift: 0.0673 K
Energy shift from drift: -0.275 meV
Random reading error per peak: 0.10 K
Resulting energy scatter: 1.901 meV
Doping / N_c at 200 K: 6.52e-05
```
